# Mean first-passage time through a reversible metastable oxide trap state: test program

```python
"""
Mean first-passage time (MFPT) of a defect through a reversible metastable state.
neutral --a--> metastable charged --c--> stable charged; metastable --b--> neutral
Result under test: MFPT = (a+b+c)/(a*c) = 1/a + (1+K)/c,
K = b/a = exp((fermi-trap)/kT). Charge transfer controls if c >> a+b,
structural relaxation controls if c << a+b.
Energies are in eV from the edge of the lowest hole subband, rates in 1/s,
oxide fields in MV/cm. lam is the reorganization energy; coupling is the
golden-rule electronic rate before the thermal line shape is applied.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import expm, eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, expit, ive

q, hbar, m0, eps0 = const.e, const.hbar, const.m_e, const.epsilon_0
kB = const.k / q
temperature = 398.15
kT = kB * temperature
lam, coupling = 2.0, 1e9
attempt, barrier = 1e13, 0.80
depth, level0 = 0.6, -0.65            # nm; eV from the silicon valence edge
interlayer, hafnia = 1.0, 3.0         # nm
eps_ox, eps_si, eps_hf = 3.9, 11.7, 20.0
mass_z, mass_dos = 0.3, 0.5           # in electron masses
airy = -ai_zeros(2)[0]
dos = mass_dos * m0 / (np.pi * hbar**2) * q * 1e-4   # 1/(eV cm2)
energy = np.linspace(-3.0, 0.0, 6001)


def mfpt(a, b, c):
    """Solve the backward equations for the two transient states."""
    return np.linalg.solve([[a, -a], [-b, b + c]], [1.0, 1.0])[0]


def line(gap, thermal):
    return np.exp(-(lam + gap)**2 / (4 * lam * thermal)) / np.sqrt(
        4 * np.pi * lam * thermal)


def transfer(trap, fermi, thermal=kT):
    empty = expit((energy - fermi) / thermal)
    filled = expit(-(energy - fermi) / thermal)
    a = simpson(empty * line(energy - trap, thermal), x=energy)
    b = simpson(filled * line(trap - energy, thermal), x=energy)
    return coupling * a, coupling * b


def relaxation(thermal=kT):
    return attempt * np.exp(-barrier / thermal)


def surface(field, thermal=kT, depleted=0.0):
    """Hole density, confinement energy, trap level and Fermi level."""
    sheet = eps0 * eps_ox * field * 1e8 / q * 1e-4
    holes = sheet - depleted
    mean_field = q * (sheet + depleted) / 2 * 1e4 / (eps0 * eps_si)
    conf = airy[0] * (hbar**2 / (2 * mass_z * m0))**(1 / 3) * (
        q * mean_field)**(2 / 3) / q
    fermi = -thermal * np.log(np.expm1(holes / (dos * thermal)))
    trap = level0 + 0.1 * field * depth + conf
    return holes, conf, trap, fermi, mean_field


def at_field(field, thermal=kT, depleted=0.0):
    _, _, trap, fermi, _ = surface(field, thermal, depleted)
    a, b = transfer(trap, fermi, thermal)
    return a, b, relaxation(thermal)


def control(field, thermal=kT):
    a, b, c = at_field(field, thermal)
    return c / (a + b + c)


# Random trajectories, built only from the jump rules
rng = np.random.default_rng(7)
a, b, c = 3.0, 5.0, 2.0
walkers = 200000
clock, inside, visits = np.zeros(walkers), np.zeros(walkers), np.zeros(walkers)
alive = np.arange(walkers)
while alive.size:
    clock[alive] += rng.exponential(1 / a, alive.size)
    stay = rng.exponential(1 / (b + c), alive.size)
    clock[alive] += stay
    inside[alive] += stay
    visits[alive] += 1
    alive = alive[rng.random(alive.size) < b / (b + c)]
total = a + b + c
formula = total / (a * c)
mc_mean = clock.mean()
mc_cv2 = clock.var() / mc_mean**2
assert abs(mc_mean - formula) < 5 * clock.std() / np.sqrt(walkers)
assert abs(mc_cv2 - (1 - 2 * a * c / total**2)) < 0.03
assert abs(visits.mean() - (1 + b / c)) < 5 * visits.std() / np.sqrt(walkers)
assert abs(inside.mean() - 1 / c) < 5 * inside.std() / np.sqrt(walkers)
away = clock - inside
assert abs(away.mean() - (b + c) / (a * c)) < 5 * away.std() / np.sqrt(walkers)

# Survival probability against the matrix exponential
root = np.sqrt(total**2 - 4 * a * c)
fast, slow = (total + root) / 2, (total - root) / 2
generator = np.array([[-a, a], [b, -(b + c)]])
for t in (0.05, 0.4, 2.0, 6.0):
    direct = expm(generator * t)[0].sum()
    law = (fast * np.exp(-slow * t) - slow * np.exp(-fast * t)) / (fast - slow)
    assert abs(direct - law) < 1e-10

# Range of the squared coefficient of variation
samples = 10**rng.uniform(-4, 4, (3, 20000))
spread = 1 - 2 * samples[0] * samples[2] / samples.sum(axis=0)**2
assert spread.min() >= 0.5 - 1e-12 and spread.max() <= 1

# Line shapes from thermal averages over two displaced parabolas
coordinate = np.linspace(-1.0, 2.0, 300001)
offset, width = 0.25, 0.002
lower = lam * coordinate**2
upper = lam * (coordinate - 1)**2 + offset
crossing = np.exp(-(upper - lower)**2 / (2 * width**2)) / (
    width * np.sqrt(2 * np.pi))
for start, gap in ((lower, offset), (upper, -offset)):
    weight = np.exp(-(start - start.min()) / kT)
    average = simpson(weight * crossing, x=coordinate) / simpson(
        weight, x=coordinate)
    assert abs(average / line(gap, kT) - 1) < 3e-3  # finite crossing width

# Detailed balance, control coefficients and level sensitivity
for field in (2.0, 4.0, 6.0, 8.0, 10.0):
    _, _, trap, fermi, _ = surface(field)
    a, b, c = at_field(field)
    K = np.exp((fermi - trap) / kT)
    assert abs(b / a / K - 1) < 1e-8
    assert abs(mfpt(a, b, c) / (1 / a + (1 + K) / c) - 1) < 1e-7
    h = 1e-4
    up, down = np.exp(h), np.exp(-h)
    ct = -np.log(mfpt(a * up, b * up, c) / mfpt(a * down, b * down, c)) / (2 * h)
    st = -np.log(mfpt(a, b, c * up) / mfpt(a, b, c * down)) / (2 * h)
    assert abs(ct - c / (a + b + c)) < 1e-6
    assert abs(st - (a + b) / (a + b + c)) < 1e-6
    weight = expit((energy - fermi) / kT) * line(energy - trap, kT)
    g = simpson(weight * (lam + energy - trap), x=energy) / simpson(
        weight, x=energy) / (2 * lam)
    shifted = [np.log(mfpt(*transfer(trap + d, fermi), c)) for d in (h, -h)]
    slope = kT * (shifted[0] - shifted[1]) / (2 * h)
    assert abs(slope + ct * g + st * K / (1 + K)) < 1e-5
    # both limits, reached by changing only the electronic coupling
    assert abs(mfpt(a * 1e5, b * 1e5, c) * c / (1 + K) - 1) < 1e-3
    assert abs(mfpt(a * 1e-5, b * 1e-5, c) * a * 1e-5 - 1) < 1e-3
    if field == 6.0:
        g_middle, slope_middle = g, slope

# Surface model: filling by quadrature, confinement by diagonalization
holes6, conf6, trap6, fermi6, silicon6 = surface(6.0)
counted = dos * simpson(expit((energy - fermi6) / kT), x=energy)
assert abs(counted / holes6 - 1) < 1e-5
points, length = 2500, 15e-9
step = length / (points + 1)
position = step * np.arange(1, points + 1)
kinetic = hbar**2 / (2 * mass_z * m0 * step**2) / q
ground = eigh_tridiagonal(2 * kinetic + silicon6 * position,
                          -kinetic * np.ones(points - 1), eigvals_only=True,
                          select="i", select_range=(0, 0))[0]
assert abs(ground / conf6 - 1) < 1e-3


def quantum_factor(phonon):
    """Exact zero-gap phonon sum divided by the classical line shape."""
    S, n = lam / phonon, 1 / np.expm1(phonon / kT)
    z = 2 * S * np.sqrt(n * (n + 1))
    return ive(0, z) * np.exp(z - S * (2 * n + 1)) / phonon / line(0.0, kT)


assert abs(quantum_factor(0.005) - 1) < 0.02
assert control(2.0) < 0.3 and control(6.0) > 0.7 and control(10.0) < 0.3
cross_low = brentq(lambda f: control(f) - 0.5, 2.0, 6.0)
cross_high = brentq(lambda f: control(f) - 0.5, 6.0, 10.0)

print(f"Trajectory test, a,b,c = 3,5,2 1/s: mean {mc_mean:.3f} s, "
      f"formula {formula:.3f} s")
print(f"Trajectory test: CV^2 {mc_cv2:.3f}, visits {visits.mean():.3f}")
print(f"Temperature {temperature:.2f} K, kT {kT:.5f} eV")
print(f"Reorganization energy {lam:.2f} eV, coupling {coupling:.1e} 1/s")
print(f"Structural barrier {barrier:.2f} eV, attempt rate {attempt:.1e} 1/s")
print(f"Trap depth {depth:.2f} nm, zero-field level {level0:.2f} eV from Si Ev")
print(f"SiO2 {interlayer:.1f} nm, HfO2 {hafnia:.1f} nm")
print(f"Permittivities SiO2, Si, HfO2: {eps_ox}, {eps_si}, {eps_hf}")
print(f"Hole masses: confinement {mass_z} m0, density {mass_dos} m0")
print(f"Subband density of states {dos:.3e} 1/(eV cm2)")
print(f"Relaxation rate c {relaxation():.1f} 1/s, 1/c {1e3/relaxation():.3f} ms")
fields = (2.0, 4.0, 6.0, 8.0, 10.0)
print("F(MV/cm) holes(1/cm2) Econf(eV) ET(eV) EF(eV) ET-EF(eV)")
for field in fields:
    holes, conf, trap, fermi, _ = surface(field)
    print(f"{field:4.1f} {holes:.3e} {conf:.4f} {trap:.4f} {fermi:.4f} "
          f"{trap-fermi:.4f}")
print("F(MV/cm) a(1/s) b(1/s) K MFPT(s) visits")
for field in fields:
    a, b, c = at_field(field)
    print(f"{field:4.1f} {a:.4e} {b:.4e} {b/a:.3e} {mfpt(a,b,c):.4e} {1+b/c:.3f}")
print("F(MV/cm) C_ct C_str CV dlog10(MFPT)/dF(decades per MV/cm)")
for field in fields:
    a, b, c = at_field(field)
    ct = control(field)
    cv = np.sqrt(1 - 2 * a * c / (a + b + c)**2)
    trend = (np.log10(mfpt(*at_field(field + 0.01)))
             - np.log10(mfpt(*at_field(field - 0.01)))) / 0.02
    print(f"{field:4.1f} {ct:.3f} {1-ct:.3f} {cv:.3f} {trend:.3f}")
print(f"Equal control at {cross_low:.2f} and {cross_high:.2f} MV/cm")
a, b, c = at_field(2.0)
print(f"2 MV/cm: 1/a {1/a:.2f} s, (1+K)/c {(1+b/a)/c:.2f} s, K/c {b/a/c:.2f} s")
print(f"2 MV/cm: 1/a+1/c (returns omitted) {1/a+1/c:.2f} s")
a, b, c = at_field(6.0)
tau6 = mfpt(a, b, c)
print(f"6 MV/cm: 1/a {1e3/a:.2f} ms, (1+K)/c {1e3*(1+b/a)/c:.2f} ms")
print(f"6 MV/cm: g {g_middle:.3f}, kT dln(MFPT)/dET {slope_middle:.3f}")
a, b, c = at_field(10.0)
print(f"10 MV/cm: 1/a {1e3/a:.3f} ms, (1+K)/c {1e3*(1+b/a)/c:.3f} ms")

print("Effects left out of the model:")
depleted = 2e12
for field in (2.0, 6.0):
    ratio = mfpt(*at_field(field, depleted=depleted)) / mfpt(*at_field(field))
    print(f"Depletion {depleted:.0e} 1/cm2, {field:.0f} MV/cm: "
          f"triangular-well MFPT factor {ratio:.3f}")
for field in (2.0, 10.0):
    _, conf, _, fermi, _ = surface(field)
    spacing = conf * (airy[1] / airy[0] - 1)
    share = np.log1p(np.exp((-fermi - spacing) / kT)) / np.log1p(
        np.exp(-fermi / kT))
    print(f"Second/first subband holes, triangular well, {field:.0f} MV/cm: {share:.4f}")
phonon = 0.05
factor = quantum_factor(phonon)
a, b, c = at_field(6.0)
print(f"Quantum nuclei, {phonon:.2f} eV phonon: zero-gap rate factor {factor:.2f}")
print(f"MFPT at 6 MV/cm with that factor on a and b: "
      f"{1e3*mfpt(a*factor,b*factor,c):.2f} ms (model {1e3*tau6:.2f} ms)")


def decay(mass, height):
    return np.sqrt(2 * mass * m0 * height * q) / hbar * 1e-9


kappa_ox, kappa_hf = decay(0.4, 4.5), decay(0.2, 2.2)
gate = coupling * np.exp(-2 * kappa_ox * (interlayer - 2 * depth)
                         - 2 * kappa_hf * hafnia)
print(f"Tunnel decay SiO2 {kappa_ox:.2f}, HfO2 {kappa_hf:.2f} 1/nm")
print(f"Gate refill, activationless estimate {gate:.1f} 1/s: MFPT at 6 MV/cm "
      f"+{100*(mfpt(a,b+gate,c)/tau6-1):.1f} %")
shift = 0.1 * 10.0 * 0.02
print(f"Barrier shift, 0.02 nm charge motion, 10 MV/cm: {shift:.3f} eV, "
      f"factor {np.exp(shift/kT):.2f} in c")
for field in (2.0, 6.0):
    needed = kT * np.log(10 * attempt * mfpt(*at_field(field)))
    print(f"Neutral bypass under 10 % at {field:.0f} MV/cm: "
          f"barrier above {needed:.3f} eV")
cool = kB * 298.15
print(f"298.15 K, 6 MV/cm: MFPT {mfpt(*at_field(6.0,cool)):.3f} s, "
      f"C_ct {control(6.0,cool):.3f}")
print(f"HfO2 field at 10 MV/cm in SiO2: {10*eps_ox/eps_hf:.2f} MV/cm")
print("no test failed")
```

Printed output:

```
Trajectory test, a,b,c = 3,5,2 1/s: mean 1.664 s, formula 1.667 s
Trajectory test: CV^2 0.871, visits 3.500
Temperature 398.15 K, kT 0.03431 eV
Reorganization energy 2.00 eV, coupling 1.0e+09 1/s
Structural barrier 0.80 eV, attempt rate 1.0e+13 1/s
Trap depth 0.60 nm, zero-field level -0.65 eV from Si Ev
SiO2 1.0 nm, HfO2 3.0 nm
Permittivities SiO2, Si, HfO2: 3.9, 11.7, 20.0
Hole masses: confinement 0.3 m0, density 0.5 m0
Subband density of states 2.089e+14 1/(eV cm2)
Relaxation rate c 747.5 1/s, 1/c 1.338 ms
F(MV/cm) holes(1/cm2) Econf(eV) ET(eV) EF(eV) ET-EF(eV)
 2.0 4.311e+12 0.1217 -0.4083 0.0066 -0.4149
 4.0 8.621e+12 0.1932 -0.2168 -0.0290 -0.1877
 6.0 1.293e+13 0.2532 -0.0368 -0.0557 0.0189
 8.0 1.724e+13 0.3067 0.1367 -0.0793 0.2160
10.0 2.155e+13 0.3559 0.3059 -0.1015 0.4074
F(MV/cm) a(1/s) b(1/s) K MFPT(s) visits
 2.0 4.0350e-02 7.2007e+03 1.785e+05 2.6352e+02 10.633
 4.0 2.0581e+00 4.8974e+02 2.380e+02 8.0557e-01 1.655
 6.0 5.0852e+01 2.9275e+01 5.757e-01 2.1773e-02 1.039
 8.0 8.0317e+02 1.4797e+00 1.842e-03 2.5853e-03 1.002
10.0 8.9522e+03 6.2418e-02 6.972e-06 1.4495e-03 1.000
F(MV/cm) C_ct C_str CV dlog10(MFPT)/dF(decades per MV/cm)
 2.0 0.094 0.906 1.000 -1.508
 4.0 0.603 0.397 0.999 -0.992
 6.0 0.903 0.097 0.943 -0.625
 8.0 0.482 0.518 0.708 -0.270
10.0 0.077 0.923 0.926 -0.038
Equal control at 3.69 and 7.94 MV/cm
2 MV/cm: 1/a 24.78 s, (1+K)/c 238.74 s, K/c 238.74 s
2 MV/cm: 1/a+1/c (returns omitted) 24.78 s
6 MV/cm: 1/a 19.66 ms, (1+K)/c 2.11 ms
6 MV/cm: g 0.485, kT dln(MFPT)/dET -0.473
10 MV/cm: 1/a 0.112 ms, (1+K)/c 1.338 ms
Effects left out of the model:
Depletion 2e+12 1/cm2, 2 MV/cm: triangular-well MFPT factor 0.807
Depletion 2e+12 1/cm2, 6 MV/cm: triangular-well MFPT factor 0.879
Second/first subband holes, triangular well, 2 MV/cm: 0.0937
Second/first subband holes, triangular well, 10 MV/cm: 0.0027
Quantum nuclei, 0.05 eV phonon: zero-gap rate factor 1.93
MFPT at 6 MV/cm with that factor on a and b: 12.29 ms (model 21.77 ms)
Tunnel decay SiO2 6.87, HfO2 3.40 1/nm
Gate refill, activationless estimate 21.8 1/s: MFPT at 6 MV/cm +2.6 %
Barrier shift, 0.02 nm charge motion, 10 MV/cm: 0.020 eV, factor 1.79 in c
Neutral bypass under 10 % at 2 MV/cm: barrier above 1.297 eV
Neutral bypass under 10 % at 6 MV/cm: barrier above 0.975 eV
298.15 K, 6 MV/cm: MFPT 7.021 s, C_ct 0.329
HfO2 field at 10 MV/cm in SiO2: 1.95 MV/cm
no test failed
```
